# How repulsion in the Cooper channel weakens at low energy

**1. What the form must be**

A pair $(\mathbf k\uparrow,-\mathbf k\downarrow)$ scatters to $(\mathbf k'\uparrow,-\mathbf k'\downarrow)$ with matrix element $V$, positive for repulsion, of dimension energy × volume. The density of states per spin, $N_0$, has the inverse dimension, so $g=N_0V$ is a pure number. Let states be kept only for $|\xi|<\Lambda=We^{-l}$, with $\xi$ measured from the Fermi level and $W$ the band half-width. For $\Lambda\gg k_BT$ and constant $N_0$ and $V$ no other energy is available, so $dg/dl$ depends on $g$ alone. Removing intermediate states leaves first-order scattering unchanged, so the series starts at $g^2$. Time reversal gives $\xi_{\mathbf k}=\xi_{-\mathbf k}$, so every intermediate pair costs $2|\xi|$ and contributes $-V^2/2|\xi|$ whatever the sign of $V$. Hence $dg/dl=-cg^2$ with $c>0$ at leading order.

**2. One constant coupling**

In the ladder approximation only repeated scattering of the zero-momentum pair is summed. With $G=1/(i\epsilon_n-\xi)$ and $\epsilon_n=\pi k_BT(2n+1)$, the two lines give $G(i\epsilon_n)G(-i\epsilon_n)=1/(\epsilon_n^2+\xi^2)$. The function $\tanh y$ has poles of residue 1 at $\pm i\pi(n+\frac12)$; pairing them gives $\tanh y=y\sum_{n=-\infty}^{\infty}[y^2+\pi^2(n+\frac12)^2]^{-1}$. With $y=\xi/2k_BT$,
$$K(\xi)=k_BT\sum_n\frac1{\epsilon_n^2+\xi^2}=\frac{\tanh(\xi/2k_BT)}{2\xi}.$$
For the kernel $v(\xi,\xi')=N_0V$ the dimensionless amplitude obeys $\Gamma=v-vK\Gamma$, a product meaning $\int d\xi$. The sign follows from $K\to1/2|\xi|$ at $T=0$, which must reproduce $-V^2/2|\xi|$. $\Gamma$ diverges when $\Delta=-vK\Delta$ has a solution; this linearised gap equation defines the mean-field $T_c$.

Split $K=K_L+K_H$ into the parts below and above $\Lambda$. Moving the $K_H$ term to the left gives $(1+vK_H)\Gamma=v-vK_L\Gamma$, so
$$\Gamma=v_\Lambda-v_\Lambda K_L\Gamma,\qquad v_\Lambda=(1+vK_H)^{-1}v .$$
The low-energy problem has the original form, so the step can be repeated. For a thin shell, $v_{\Lambda-d\Lambda}=v_\Lambda-v_\Lambda K_{\rm shell}v_\Lambda+O(d\Lambda^2)$. The strips at $+\Lambda$ and $-\Lambda$ carry $2\,d\Lambda\tanh(\Lambda/2k_BT)/2\Lambda$, and $d\Lambda/\Lambda=dl$. For a kernel even in each argument,
$$\frac{dv(\xi,\xi')}{dl}=-v(\xi,\Lambda)\,v(\Lambda,\xi')\tanh\frac{\Lambda}{2k_BT}.\tag1$$
A constant kernel gives $dg/dl=-g^2\tanh(\Lambda/2k_BT)$, so $c=1$. Within the ladder there are no higher powers of $g$. Particle-hole loops lie outside it; for a free-electron band their Fermi-surface average carries a weight of about $\ln2\,\Lambda/E_F$ per unit $l$, against 1 for the pair shell, so they matter mainly while $\Lambda$ is comparable to $W$. For $\Lambda\gg k_BT$, $d(1/g)/dl=1$, and starting from a repulsion $\mu$,
$$\mu(l)=\frac{\mu}{1+\mu l}.\tag2$$
The repulsion decays only as $1/l$: it is marginally irrelevant. The pair avoids its own repulsion by mixing in high states.

*Limits.* For small $\mu l$, $\mu-\mu^2l$ is second-order perturbation theory. For $g(0)=-\lambda$, $1/g=-1/\lambda+l$ vanishes at $\Lambda=We^{-1/\lambda}$, the Cooper instability. For $\Lambda\ll k_BT$ the $\tanh$ vanishes and the flow stops.

**3. The starting value, and kernels that are not constant**

Take jellium with static Thomas-Fermi screening, in Gaussian units $V(q)=4\pi e^2/(q^2+k_{TF}^2)$. From $n=k_F^3/3\pi^2$ and $E_F=\hbar^2k_F^2/2m$, $dn/dE_F=mk_F/\pi^2\hbar^2=2N_0$, and $k_{TF}^2=4\pi e^2\,dn/dE_F=8\pi e^2N_0$. On the Fermi surface $q^2=2k_F^2(1-c)$, with $c$ the cosine of the scattering angle. Dividing through by $2k_F^2$,
$$N_0V=\frac{x}{z-c},\qquad x=\frac{k_{TF}^2}{4k_F^2}=\frac{me^2}{\pi\hbar^2k_F}=\frac1{\pi k_Fa_0},\qquad z=1+2x .$$
Expand $N_0V=\sum_j(2j+1)\mu_jP_j(c)$, so $\mu_j=\frac12\int_{-1}^1dc\,xP_j(c)/(z-c)$. The product in (1) now includes an average over the intermediate direction, and the addition theorem gives $\int\frac{d\Omega_p}{4\pi}P_j(\hat k\cdot\hat p)P_{j'}(\hat p\cdot\hat k')=\delta_{jj'}P_j(\hat k\cdot\hat k')/(2j+1)$. Each channel therefore flows alone, $d\mu_j/dl=-\mu_j^2$. With $Q_0=\frac12\ln\frac{z+1}{z-1}$,
$$\mu\equiv\mu_0=xQ_0=\frac x2\ln\Big(1+\frac1x\Big)<\frac12,$$
since $\ln(1+y)<y$. Writing $P_j(c)=P_j(z)-[P_j(z)-P_j(c)]$ and dividing the bracket by $z-c$, which gives $1$ for $j=1$ and $\frac32(z+c)$ for $j=2$, yields $\mu_1=x(zQ_0-1)$ and $\mu_2=x[P_2(z)Q_0-\frac32z]$.

Energy dependence behaves differently. A bare kernel $\mu+a(|\xi|+|\xi'|)/W$ keeps under (1) the form $A+B(|\xi|+|\xi'|)/W+C'|\xi\xi'|/W^2$, because the right side is linear in each of $|\xi|$, $|\xi'|$. At $T=0$, with $\delta=v(\Lambda,0)/v(0,0)-1=(B/A)e^{-l}$, matching coefficients gives
$$\frac{dA}{dl}=-A^2(1+\delta)^2,\qquad \frac{dB}{dl}=-(B+C'e^{-l})A(1+\delta),$$
and subtracting the logarithmic derivatives, $d\ln(B/A)/dl=A(1+\delta)[\delta-(C'/B)e^{-l}]=O(e^{-l})$. So $B/A$ tends to a constant, $\delta\propto e^{-l}$, and the flow returns to $-A^2$. Evaluating $v_\Lambda$ by matrix inversion on a Gauss-Legendre grid in $\ln\xi$, for $\mu=0.274$ and $a=0.1$, gives $-A'/A^2=1.311$ at $l=1$ ($\delta=0.145$), $1.0055$ at $l=5$ ($\delta=2.75\times10^{-3}$), and $d\ln\delta/dl=-0.9997$ between $l=5$ and $7$. The irrelevant term still shifts the integration constant: $A(5)=0.105$, against $1/(1/0.274+5)=0.116$ from (2).

**4. Attraction switched on at $\omega_D$**

Model the phonon attraction as a second window,
$$v=\mu-\lambda\,\theta(\hbar\omega_D-|\xi|)\,\theta(\hbar\omega_D-|\xi'|).$$
While $\Lambda>\hbar\omega_D$ the shell lies outside the window, so $v(\xi,\Lambda)=\mu(l)$ for every $\xi$. By (1) all elements change by the same $-\mu(l)^2dl$, and $\lambda$ does not run. At $l_D=\ln(W/\hbar\omega_D)$, for $k_BT\ll\hbar\omega_D$,
$$\mu^*=\frac{\mu}{1+\mu\ln(W/\hbar\omega_D)},\tag3$$
and the surviving kernel is the constant $g=\mu^*-\lambda$. Equation (3) gives $\mu^*<1/l_D$ for any $\mu>0$, and $d\mu^*/d\mu=(1+\mu l_D)^{-2}=(\mu^*/\mu)^2$. If $\lambda>\mu^*$ the $T=0$ flow has its pole at $\Lambda_c=\hbar\omega_De^{-1/(\lambda-\mu^*)}$. At finite $T$, integrating $d(1/g)/dl=\tanh$ down to $\Lambda=0$, where $K_L=0$ and $g=\Gamma$,
$$\frac1\Gamma=-\frac1{\lambda-\mu^*}+L(T),\qquad L=\int_0^{\hbar\omega_D}\frac{d\xi}{\xi}\tanh\frac{\xi}{2k_BT}.$$

To evaluate $L$, define $F(a;W)=\int_a^\infty\frac{d\omega}{\omega}\frac2\pi\arctan\frac W\omega$. For $\omega<W$ use $\arctan(W/\omega)=\pi/2-\arctan(\omega/W)$; for $\omega>W$ put $u=W/\omega$, which gives $\frac2\pi\int_0^1du\arctan u/u$. This cancels the upper end of the first piece:
$$F=\ln\frac Wa+\frac2\pi\int_0^{a/W}\frac{\arctan u}{u}du\approx\ln\frac Wa+\frac{2a}{\pi W}.\tag4$$
Insert the Matsubara form of $2K$ in $L$ and integrate over $\xi$: $L=2\pi k_BT\sum_{n\ge0}\frac2\pi\arctan(\hbar\omega_D/\epsilon_n)/\epsilon_n$. Split at $n=N$ with $k_BT\ll2\pi k_BTN\ll\hbar\omega_D$. Below $N$ the arctangent is $\pi/2$ and $\sum_{n<N}(n+\frac12)^{-1}=2H_{2N}-H_N\to\ln N+\gamma+\ln4$, with $H_N\to\ln N+\gamma$ the harmonic numbers. Above $N$ the sum is $F(2\pi k_BTN;\hbar\omega_D)\to\ln(\hbar\omega_D/2\pi k_BTN)$. Adding, $L=\ln(2e^\gamma\hbar\omega_D/\pi k_BT)$. Since $dL/d\ln\omega_D=\tanh(\hbar\omega_D/2k_BT)$, the remainder is of order $e^{-\hbar\omega_D/k_BT}$. Setting $1/\Gamma=0$,
$$k_BT_c=\frac{2e^\gamma}{\pi}\hbar\omega_D\,e^{-1/(\lambda-\mu^*)}=1.134\,\Lambda_c,\tag5$$
and for $T_c<T\ll\hbar\omega_D/k_B$, $1/\Gamma=L(T)-L(T_c)=-\ln(T/T_c)$, independent of $\lambda$ and $\mu$.

*Limits.* At $\mu=0$, (5) is the BCS result. At $\hbar\omega_D=W$, $l_D=0$ and $\mu^*=\mu$: without separation of scales the bare couplings compete. For $\lambda<\mu$, the condition $\lambda>\mu^*$ reads $l_D>1/\lambda-1/\mu$.

The same elimination on the gap equation gives $\Delta=-v_\Lambda K_L\Delta$ at every $\xi$. With $\Lambda=\hbar\omega_D$, $\Delta_{\rm low}=(\lambda-\mu^*)L\Delta_{\rm low}$ and $\Delta_{\rm high}=-\mu^*L\Delta_{\rm low}$, so
$$\Delta_{\rm high}/\Delta_{\rm low}=-\mu^*/(\lambda-\mu^*).$$
The repulsion acts on $\int K\Delta$, and the sign change reduces that integral.

For $\lambda<\mu^*$, consider the top eigenvalue, $-vK\Delta=\rho\Delta$. This is the gap equation for $v/\rho$, and $\mu/\rho$ flows to $\mu/(\rho+\mu l_D)$, so $1/L=\lambda/\rho-\mu/(\rho+\mu l_D)$. Positivity of $L$ requires $\rho<\rho_\infty=\lambda\mu l_D/(\mu-\lambda)$, and $\rho_\infty<1$ rearranges to $\lambda<\mu^*$. There is then no $s$-wave transition at any low $T$ in this model.

If $\omega_D\propto M^{-1/2}$ in the ionic mass at fixed $\lambda$, the exponent in $T_c\propto M^{-\alpha}$ is $\frac12d\ln T_c/d\ln\omega_D$. As $dl_D=-d\ln\omega_D$, the flow itself gives $d\mu^*/d\ln\omega_D=+\mu^{*2}$, so $\alpha=\frac12[1-\mu^{*2}/(\lambda-\mu^*)^2]$, which is $\frac12$ at $\mu=0$.

**5. A density of states that varies**

The strips now weigh $N(\pm\Lambda)$, and for a constant $V$, $dg/dl=-\bar ng^2$ with $\bar n=[N(\Lambda)+N(-\Lambda)]/2N_0$. Then $l_D\to l_D+C$, $C=\int(\bar n-1)dl$. For $N=N_0\sqrt{1+\xi/W}$ on $|\xi|<W$, $\bar n-1\approx-\Lambda^2/8W^2$ is negligible below $\hbar\omega_D\ll W$, so the integral over $s=\Lambda/W$ runs from 0 to 1. With $u=\sqrt{1+s}$, $\int_0^1(\sqrt{1+s}-1)ds/s=\int_1^{\sqrt2}\frac{2u\,du}{u+1}=2(\sqrt2-1)-2\ln\frac{1+\sqrt2}2$. With $u=\sqrt{1-s}$, the other half is $-\int_0^1\frac{2u\,du}{1+u}=-2+2\ln2$. Half the sum is $C=\sqrt2-2+\ln\frac4{1+\sqrt2}=-0.0809$, equivalent to $W\to e^CW=0.922W$. The coefficient of the logarithm is fixed by the Fermi surface; the scale inside it depends on the band.

**6. Numbers**

Take round parameters: $r_s=3$, $W=E_F$, $\hbar\omega_D=30$ meV, which is $k_B\times348.1$ K. From $\frac{4\pi}3(r_sa_0)^3n=1$, $k_Fa_0=(9\pi/4)^{1/3}/3=0.6397$. With $a_0=5.292\times10^{-9}$ cm, $k_F=1.209\times10^8$ cm$^{-1}$ and $E_F=5568$ meV. Then $x=1/(0.6397\pi)=0.4976$, $\mu=\frac12(0.4976)\ln(1+1/0.4976)=0.2741$, and $l_D=\ln(5568/30)=5.224$. So
$$1/\mu^*=3.648+5.224,\qquad\mu^*=0.1127,$$
passing through $0.215$ at $l=1$ and $0.150$ at $l=3$. The ceiling is $1/l_D=0.191$ and $d\mu^*/d\mu=0.169$; bare values $0.2$, $0.5$, $1$ give $0.098$, $0.138$, $0.161$. The weak channels change less: $\mu_1=0.0494\to0.0392$, $\mu_2=0.0106\to0.0101$.

For $\lambda=0.40$: $\lambda-\mu^*=0.2873$, its inverse is $3.481$, $\Lambda_c=30e^{-3.481}=0.923$ meV, and $k_BT_c=1.134\times0.923=1.047$ meV, or $T_c=12.15$ K. Equation (5) gives $32.4$ K with no repulsion and $0.14$ K with the bare $\mu$ in place of $\mu^*$. These temperatures are not estimates for a metal with electron-phonon coupling $0.40$, because the window model has no mass renormalisation: the Eliashberg equations of section 7 with $\lambda=0.40$, $\Omega=30$ meV and the same $\mu$ and $W$ give $T_c\approx1.0$ K, and $8.2$ K with no repulsion. The gap ratio is $-0.1127/0.2873=-0.392$ and $\alpha=\frac12(1-0.392^2)=0.423$. With the square-root band, $\mu^*=0.1138$ and $T_c=12.00$ K, about 1% below the flat-band value.

For $\lambda=0.25$, below $\mu$: $\lambda-\mu^*=0.1373$, inverse $7.284$, $k_BT_c=0.0233$ meV, $T_c=0.27$ K, gap ratio $-0.821$, $\alpha=0.163$. Pairing needs $\hbar\omega_D<We^{-(4-3.648)}=0.703W$.

Discretising $-K^{1/2}vK^{1/2}$ on Gauss-Legendre panels in $\ln|\xi|$ and locating $\rho=1$ gives the same two temperatures, and $\Gamma(1.5T_c)=-2.466=-1/\ln1.5$ for both couplings. For $\lambda=0.10$ the eigenvalue is $0.3365$, $0.4619$, $0.5806$ at $k_BT/\hbar\omega_D=10^{-3},10^{-6},10^{-12}$, rising with $L$ under the bound $\rho_\infty=0.822$. For $\lambda=0.25$ with the window widened to $0.9W$ it is $0.1470$, $0.1835$, $0.2185$ under $0.299$. These digits belong to the model: since $d\ln T_c/d\mu^*=-(\lambda-\mu^*)^{-2}$, a shift of $0.01$ in $\mu^*$ moves $\ln T_c$ by $0.12$ at $\lambda=0.40$ and by $0.5$ at $\lambda=0.25$.

**7. Retardation as a cut in frequency**

A phonon responds slowly, so its attraction is limited in frequency transfer rather than in $\xi$, and it also dresses the electron, which the window model omits. For an Einstein mode of energy $\Omega$ with coupling $g_{ep}$, the propagator $-2\Omega/(\Omega^2+\nu^2)$ gives $v_{nm}=\mu-\lambda_{nm}$, $\lambda_{nm}=\lambda\Omega^2/[\Omega^2+(\epsilon_n-\epsilon_m)^2]$, $\lambda=2N_0g_{ep}^2/\Omega$. Drop vertex corrections (the Migdal approximation) and write $G=1/(iZ_n\epsilon_n-\xi)$. The band integral is $\int_{-W}^Wd\xi/(Z^2\epsilon^2+\xi^2)=\pi A/Z|\epsilon|$, with $A=\frac2\pi\arctan(W/Z|\epsilon|)$. The exchange self-energy is $\Sigma_n=-k_BT\sum_mv_{nm}\int d\xi\,G_m$. In $G=-(iZ\epsilon+\xi)/(Z^2\epsilon^2+\xi^2)$ the part odd in $\xi$ integrates to zero, and the static $\mu$ only shifts the chemical potential. With $iZ_n\epsilon_n=i\epsilon_n-\Sigma_n$, and with the ladder for the pair field $\phi$, the linearised Eliashberg equations are
$$Z_n\epsilon_n=\epsilon_n+\pi k_BT\sum_m\lambda_{nm}A_m\,{\rm sgn}\,\epsilon_m,\qquad\phi_n=\pi k_BT\sum_m(\lambda_{nm}-\mu)\frac{A_m\phi_m}{Z_m|\epsilon_m|}.$$
Eliminate $|\epsilon|>\omega_c\gg\Omega$. There $\lambda_{nm}$ to frequencies well below $\omega_c$ is of order $\lambda\Omega^2/\omega_c^2$; kept frequencies within a few $\Omega$ of $\omega_c$ still couple across the cut with strength of order $\lambda$, but they span only a fraction of order $\Omega/\omega_c$ of the kept range. Replacing the sum by an integral with $A\approx1$ gives $Z-1\approx(\lambda\Omega/\epsilon)\arctan(\epsilon/\Omega)$, of order $\lambda\Omega/\epsilon$, and the Lorentzian coupling among high frequencies has a weight of the same order. Dropping these, each shell couples through $\mu$ alone with weight $A\,d\omega/\omega$, so
$$\frac1{\mu^*(\omega_c)}=\frac1\mu+F(\omega_c;W)+O(\lambda\Omega/\omega_c).\tag6$$
*Limits.* For $\omega_c\ll W$, $A\to1$ and (4) returns (3) with no constant beside the logarithm. For $\omega_c\gg W$, $F\approx2W/\pi\omega_c\to0$ and $\mu^*\to\mu$. A value of $\mu^*$ is therefore defined only together with its cutoff, and near $\omega_c\sim\Omega$ the neglected terms are of order $\lambda$.

The flow can be read from the full equations. For even $\phi$ and $0\le m<N$, $\omega_c=2\pi k_BTN$, set $D_m=2\pi k_BTA_m/Z_m\epsilon_m$ and $P_{nm}=\frac12(\lambda_{nm}+\lambda_{n,-m-1})$. Then $\phi=PD\phi-\mu^*s\mathbf 1$ with $s=\sum D\phi$, so $\phi=-\mu^*s\psi$ with $\psi=(1-PD)^{-1}\mathbf1$, and the repulsion that puts $T_c$ at the chosen $T$ is $1/\mu^*=-\sum_mD_m\psi_m$. Take $\lambda=1$, $W=100\Omega$, $k_BT=0.06\Omega$, with $Z$ iterated to self-consistency on 2048 positive frequencies ($Z_0=1.985$). The bare value is taken from the top cutoff $772\Omega$ by subtracting $F=0.082$ there, giving $1/\mu=2.907$.

| $\omega_c/\Omega$ | $1/\mu^*$ | $1/\mu^*-1/\mu$ | $F$ |
|---|---|---|---|
| 12.06 | 5.061 | 2.154 | 2.192 |
| 24.13 | 4.469 | 1.562 | 1.574 |
| 48.25 | 3.931 | 1.024 | 1.029 |

The third column lies below $F$ by 1.7%, 0.8% and 0.45% of $F$. The absolute shortfalls fall by about a factor of three per doubling of $\omega_c$, faster than $\Omega/\omega_c$. The factor $1/Z$ and the phonon coupling among high frequencies enter with opposite signs and cancel in part. The shortfalls are $0.038$, $0.013$, $0.005$; setting $Z=1$ above $\omega_c$ turns them into $-0.058$, $-0.025$, $-0.008$, and dropping the coupling among high frequencies instead turns them into $0.104$, $0.038$, $0.012$. These also fall by factors of 2.3 to 3.3 per doubling, so at $W=100\Omega$ the rate is not by itself a sign of the cancellation: the estimate $O(\lambda\Omega/\omega_c)$ took $A\approx1$, which no longer holds when $\omega_c$ is a sizeable fraction of $W$. With a wide band, $W=3000\Omega$ and top cutoff $386\Omega$, the two single effects fall by factors of 1.8 to 2.2 per doubling, close to $\Omega/\omega_c$, while the full shortfall ($0.028$, $0.0056$, $0.0014$) falls by 5.0 and 4.1; there the faster fall comes from the cancellation. These digits depend on the top cutoff, which lies below $W$: raising it to $3088\Omega$ gives $0.029$, $0.0061$, $0.0018$, falling by 4.7 and 3.3. At this $W$ and $T$ the extrapolated $1/\mu$ is negative ($-0.40$), so the case tests the flow but corresponds to no bare repulsion.

The scheme assumes a static, weak screened repulsion up to $W$. Plasmon dynamics, spin fluctuations, or structure in $N(\xi)$ near the phonon scale change the flow, and for $E_F$ comparable to $\hbar\omega_D$ the logarithm is short and the neglect of vertex corrections loses its basis.

Numerical values quoted here were computed with a short program.
